\section*{Barrier Lowering at a Metal Surface and at a Coulombic Trap}

\section{Two barriers in a leaky capacitor}

The insulating film of a capacitor should block a steady current, yet a small current leaks through it under voltage. An electron can enter the film by thermal emission over the barrier at the metal electrode. It can also start from a trap inside the film and be emitted thermally into the conduction band. In both cases the applied field lowers the barrier, and in both cases the lowering grows as the square root of the field. The first process is called Schottky emission, the second Poole--Frenkel emission. The question is how their square-root coefficients are related, and what this relation says about a measured current.

Atomic units are used in the algebra, so the electron has charge $-1$ and two unit charges in vacuum at distance $r$ have interaction energy of magnitude $1/r$. The insulator is a uniform, isotropic medium of relative permittivity $\varepsilon$, meaning the permittivity with which it responds while the electron crosses the barrier region. The symbol $F$ denotes the magnitude of the force on the electron due to the macroscopic field inside the insulator. In a uniformly polarized ferroelectric film between two identical, perfectly conducting electrodes this field equals voltage divided by thickness. An unpolarized layer at an electrode leaves polarization charge uncompensated, and the field in the film then differs from that value.

\section{The attraction to the metal}

Let the metal fill $z<0$ and the insulator $z>0$. The metal is a perfect, flat conductor, and the other electrode is far enough away to be ignored. An electron sits at distance $x$ from the surface, and $\rho$ is the distance from the foot of the perpendicular, measured along the surface. With the applied field set aside for the moment, the potential must vanish on the metal. This condition is met by
\begin{equation}
\phi(\rho,z)=\frac1\varepsilon\left[-\frac{1}{\sqrt{\rho^2+(z-x)^2}}+\frac{1}{\sqrt{\rho^2+(z+x)^2}}\right],\qquad z>0 .
\label{eq:phi}
\end{equation}
The first term is the potential of the electron. The second has no source in $z>0$, so it does not disturb Poisson's equation there. At $z=0$ the two terms cancel. Since the solution with given sources and given boundary values is unique, \eqref{eq:phi} is the potential in the insulator.

The second term is produced by charge on the metal surface. Gauss's law gives its free surface density $\sigma$ from the normal field just outside the metal, $\varepsilon E_z=4\pi\sigma$. At $z=0$ each term of \eqref{eq:phi} contributes $-x/[\varepsilon(\rho^2+x^2)^{3/2}]$ to $\partial\phi/\partial z$. Therefore
\begin{equation}
\sigma(\rho)=-\frac{\varepsilon}{4\pi}\left.\frac{\partial\phi}{\partial z}\right|_{z=0}
=\frac{x}{2\pi(\rho^2+x^2)^{3/2}} .
\label{eq:sigma}
\end{equation}
The density is positive, as it should be opposite a negative charge. Its integral over the surface is $x\int_0^\infty\rho\,d\rho/(\rho^2+x^2)^{3/2}=1$.

The electron feels the field of the induced charge, which is the second term of \eqref{eq:phi}. That term is the potential of a charge $+1$ at $z=-x$, a distance $2x$ from the electron. The attractive force has magnitude
\begin{equation}
f(x)=\frac{1}{\varepsilon(2x)^2}=\frac{1}{4\varepsilon x^2}.
\label{eq:force}
\end{equation}
With the energy set to zero far from the metal, the image energy is minus the work needed to pull the electron away:
\begin{equation}
U_{\rm S}(x)=-\int_x^\infty\frac{dx'}{4\varepsilon x'^2}=-\frac{1}{4\varepsilon x}.
\label{eq:US}
\end{equation}

This is half the interaction energy of two fixed charges at distance $2x$. The reason is that the induced charge has to be assembled, which costs energy. The interaction of the electron with the induced charge is
\begin{equation}
U_{\rm int}=(-1)\frac{1}{\varepsilon\,(2x)}=-\frac{1}{2\varepsilon x}.
\label{eq:int}
\end{equation}
On the surface the induced charge produces the potential $1/(\varepsilon\sqrt{\rho^2+x^2})$, so its own energy is
\begin{align}
U_{\rm self}&=\frac12\int_0^\infty 2\pi\rho\,\sigma(\rho)\,\frac{1}{\varepsilon\sqrt{\rho^2+x^2}}\,d\rho
\nonumber\\
&=\frac{x}{2\varepsilon}\int_0^\infty\frac{\rho\,d\rho}{(\rho^2+x^2)^2}
=\frac{x}{2\varepsilon}\,\frac{1}{2x^2}=\frac{1}{4\varepsilon x}.
\label{eq:self}
\end{align}
The sum of \eqref{eq:int} and \eqref{eq:self} is $-1/(4\varepsilon x)$, in agreement with \eqref{eq:US}.

\section{The attraction to the trap}

Now consider a trap that is neutral when it holds its electron and has charge $+1$ when it is empty. An electron that has left it to a distance $r$ is attracted by a charge that stays in place and keeps its size. The trap is taken to be far from the electrodes and from other traps. The energy is then
\begin{equation}
U_{\rm PF}(r)=-\frac{1}{\varepsilon r}.
\label{eq:UPF}
\end{equation}
At equal distance this is four times \eqref{eq:US}. One factor of two arises because the trap charge is at distance $r$, whereas the image is at twice the electron's distance from the surface. The other arises because the trap charge is already there and need not be induced.

A trap that is neutral when empty has no such Coulomb tail, and the result below does not apply to it.

\section{The lowering of the barrier}

The applied field adds a constant force $F$ directed away from the metal or, for the trap, along a fixed direction. Forces add, so the energies add too. Along the direction of the force both problems have the form
\begin{equation}
W(s)=-\frac{A}{s}-Fs,\qquad s>0,
\label{eq:W}
\end{equation}
with $A=1/(4\varepsilon)$ for the metal and $A=1/\varepsilon$ for the trap. The zero of $W$ is the conduction-band edge without applied field and without attraction, so the lowering is $\Delta=-W_{\max}$. The derivatives are
\begin{equation}
W'(s)=\frac{A}{s^2}-F,\qquad W''(s)=-\frac{2A}{s^3}<0 .
\label{eq:deriv}
\end{equation}
Because $W''$ is negative everywhere, the point where $W'=0$ is the highest point of the curve:
\begin{equation}
s_0=\sqrt{\frac{A}{F}} .
\label{eq:s0}
\end{equation}
Inserting it in \eqref{eq:W} gives
\begin{equation}
\Delta=\frac{A}{s_0}+Fs_0=\sqrt{AF}+\sqrt{AF}=2\sqrt{AF}.
\label{eq:Delta}
\end{equation}
The attraction and the applied force contribute equally at the top. The square root has a simple origin: a stronger force lowers the energy more per unit length, but it also moves the top inward, so the lowering grows more slowly than $F$.

For the metal surface, $A=1/(4\varepsilon)$ gives
\begin{equation}
x_0=\frac{1}{2\sqrt{\varepsilon F}},\qquad
\Delta_{\rm S}=\sqrt{\frac{F}{\varepsilon}}=\beta_{\rm S}\sqrt F,\qquad
\beta_{\rm S}=\frac{1}{\sqrt\varepsilon}.
\label{eq:S}
\end{equation}
For the trap, $A=1/\varepsilon$ gives
\begin{equation}
r_0=\frac{1}{\sqrt{\varepsilon F}},\qquad
\Delta_{\rm PF}=2\sqrt{\frac{F}{\varepsilon}}=\beta_{\rm PF}\sqrt F,\qquad
\beta_{\rm PF}=\frac{2}{\sqrt\varepsilon}.
\label{eq:PF}
\end{equation}
Hence, for the same $\varepsilon$,
\begin{equation}
\boxed{\beta_{\rm PF}=2\beta_{\rm S}} .
\label{eq:ratio}
\end{equation}
The attraction is four times as strong, and the lowering depends on the square root of its strength. By \eqref{eq:s0} the top is also twice as far from the trap as from the metal.

\subsection{Escape in three dimensions}

At the metal the energy depends on the distance from the surface alone. Every path into the insulator crosses the plane $x=x_0$, so no path avoids the barrier top. At the trap the electron may leave in any direction, and it must be shown that no detour is lower than the straight path. With $\theta$ the angle from the direction of the force, the energy on the sphere $r=r_0$ obeys
\begin{equation}
-\frac{1}{\varepsilon r_0}-Fr_0\cos\theta\;\ge\;-\frac{1}{\varepsilon r_0}-Fr_0=-2\sqrt{\frac F\varepsilon}.
\label{eq:sphere}
\end{equation}
Every escape path crosses this sphere and therefore reaches at least the energy on the right. The straight path along the force reaches that energy and no more. It passes over the lowest barrier, and \eqref{eq:PF} is the lowering in three dimensions.

Along a ray at an angle $\theta<\pi/2$, the force component $F\cos\theta$ replaces $F$, and \eqref{eq:Delta} gives the smaller lowering $2\sqrt{F\cos\theta/\varepsilon}$. A theory of the emission rate must weigh these directions, which can make its prefactor depend on the field. The coefficient in \eqref{eq:PF} describes the height of the lowest pass.

\subsection{Other charges and permittivities}

If the empty trap has charge $+Z$, then $A=Z/\varepsilon$. Equation~\eqref{eq:Delta} gives $\Delta_{\rm PF}=2\sqrt{ZF/\varepsilon}$, and the ratio to the Schottky coefficient becomes $2\sqrt Z$. If the two processes are governed by different permittivities, \eqref{eq:S} and \eqref{eq:PF} give
\begin{equation}
\frac{\beta_{\rm PF}}{\beta_{\rm S}}=2\sqrt{\frac{\varepsilon_{\rm S}}{\varepsilon_{\rm PF}}} .
\label{eq:mixed}
\end{equation}
With $\varepsilon_{\rm S}=4$ and $\varepsilon_{\rm PF}=9$ the ratio is $1.33$. The factor of two thus holds for a singly charged empty trap and a common permittivity; in general the ratio is $2\sqrt{Z\varepsilon_{\rm S}/\varepsilon_{\rm PF}}$.

\subsection{Weak and strong fields}

As $F\to0$ both lowerings vanish, while $x_0$ and $r_0$ grow without limit. In a real film the formulas fail once these distances are no longer small compared with the distance to the other electrode or to the next charged defect.

As $F$ increases, the barrier top moves inward. The description by a uniform permittivity fails when the top comes within about an atomic spacing of the metal or the trap. For a trap of depth $E$, meaning the energy needed to free its electron at zero field, there is a further limit. If the shift of the bound level itself is neglected, the remaining barrier is $E-\Delta_{\rm PF}$. It vanishes at
\begin{equation}
F_{\rm c}=\left(\frac{E}{\beta_{\rm PF}}\right)^2=\frac{\varepsilon E^2}{4}.
\label{eq:Fc}
\end{equation}
Thermal emission over a barrier has no meaning beyond this force. Tunnelling through the barrier, which is left out here, can matter well before it is reached.

\section{From barrier to measured slope}

For Schottky emission at fixed temperature $T$, take a current proportional to $\exp[-(\Phi-\Delta_{\rm S})/kT]$, where $\Phi$ is the barrier without lowering and the prefactor does not depend on the field. This neglects tunnelling through the upper part of the barrier, which at high field or low temperature raises the current and changes the slope. A plot of $\ln J$ against $\sqrt F$ then has slope $\beta_{\rm S}/kT$.

For the trap, the current density is $J\propto nF$ if the mobility is constant, where $n$ is the density of free electrons. The slope of $\ln(J/F)$ is therefore that of $\ln n$. To find it, assume quasi-equilibrium between band and traps, with the trap depth reduced to $E'=E-\Delta_{\rm PF}$. This leaves out the field-dependent prefactor that emission in different directions can produce, so measured slopes may deviate somewhat from those derived here. Measure the Fermi level $\mu$ from the band edge. Let $N_c$ be the effective density of states of the band, $N_d$ the trap density and $N_+$ the density of empty traps. Then
\begin{equation}
n=N_c e^{\mu/kT},\qquad N_+=\frac{N_d}{1+e^{(\mu+E')/kT}} .
\label{eq:stat}
\end{equation}
A spin degeneracy factor would change a constant prefactor and is set to one. The second relation gives $N_+/(N_d-N_+)=e^{-(\mu+E')/kT}$. Multiplying by $n$ removes $\mu$:
\begin{equation}
\frac{nN_+}{N_d-N_+}=N_c e^{-E'/kT}\equiv K .
\label{eq:K}
\end{equation}
Suppose that the film also contains acceptors of density $N_a<N_d$, each of which has taken one electron. Neutrality requires $N_+=n+N_a$, and \eqref{eq:K} becomes
\begin{equation}
n(n+N_a)=K(N_d-N_a-n).
\label{eq:neutral}
\end{equation}

With acceptors present and $n$ much smaller than both $N_a$ and $N_d-N_a$, the terms in $n$ inside the brackets can be dropped:
\begin{equation}
n\simeq K\,\frac{N_d-N_a}{N_a},\qquad
kT\,\frac{d\ln n}{d\sqrt F}\simeq\beta_{\rm PF}.
\label{eq:comp}
\end{equation}
Without acceptors and with $n\ll N_d$,
\begin{equation}
n\simeq\sqrt{KN_d},\qquad
kT\,\frac{d\ln n}{d\sqrt F}\simeq\frac{\beta_{\rm PF}}{2}=\beta_{\rm S}.
\label{eq:uncomp}
\end{equation}
In the second case each free electron leaves one empty trap behind, so $n$ appears squared in the balance and the exponent is halved. The barrier is still lowered by $\beta_{\rm PF}\sqrt F$, but the slope of $\ln(J/F)$ is now $\beta_{\rm S}/kT$, the value that Schottky emission gives for the slope of $\ln J$. Finding the coefficient $\beta_{\rm S}$ in a plot of $\ln(J/F)$ therefore does not show that the electrons come from the metal. With the field-independent Schottky prefactor assumed above, the two processes still differ when the same quantity is plotted: for the traps, the factor $F$ in the current adds $d\ln F/d\sqrt F=2/\sqrt F$ to the slope of $\ln J$. In a film of low mobility, however, drift and diffusion across the barrier region can limit the Schottky current. Its prefactor then also grows with the field, and the difference can nearly disappear.

\section{Worked example}

Take the round model parameters $\varepsilon=4$, $F=0.01$~eV/\AA\ and $T=300$~K, for which $kT=0.02585$~eV. To pass from atomic units to eV and \AA, each product of two charges acquires the factor $C=14.40$~eV\,\AA. The strengths in \eqref{eq:W} are then $A=C/(4\varepsilon)=0.900$~eV\,\AA\ for the metal and $A=C/\varepsilon=3.60$~eV\,\AA\ for the trap. From \eqref{eq:s0} and \eqref{eq:Delta},
\begin{align}
x_0&=\sqrt{0.900/0.01}\ \text{\AA}=9.49\ \text{\AA}, &
\Delta_{\rm S}&=2\sqrt{0.900\times0.01}\ \text{eV}=0.190\ \text{eV},\nonumber\\
r_0&=\sqrt{3.60/0.01}\ \text{\AA}=18.97\ \text{\AA}, &
\Delta_{\rm PF}&=2\sqrt{3.60\times0.01}\ \text{eV}=0.379\ \text{eV}.
\label{eq:numbers}
\end{align}
The tops lie several atomic spacings out, where a uniform permittivity is a reasonable first approximation for the insulator. The perfect conductor leaves out the short distance to which the field penetrates a real electrode, which can change the Schottky lowering. At the metal the interaction with the induced charge is $-0.190$~eV and the cost of assembling that charge is $0.095$~eV. Their sum, $-0.095$~eV, equals the contribution of the applied force, as \eqref{eq:Delta} requires.

The coefficients are $\beta_{\rm S}=1.897$ and $\beta_{\rm PF}=3.795$~(eV\,\AA)$^{1/2}$, or $0.5$ and $1.0$ in atomic units. When the force is raised fourfold to $0.04$~eV/\AA, the lowerings double to $0.379$ and $0.759$~eV. For a trap of depth $E=1$~eV, \eqref{eq:Fc} gives $F_{\rm c}=(1/3.795)^2=0.069$~eV/\AA, so a barrier remains at the larger force. This does not make the emission thermal. At $300$~K, for a barrier or trap depth of about $1$~eV and an electron mass between half the free mass and the free mass, tunnelling dominates at $0.04$~eV/\AA, and at $0.01$~eV/\AA\ it already changes the current and its slope noticeably, most of all at the metal. The numbers in this example describe the lowering of the barriers and its effect on thermal emission, not the complete current.

A factor of two in the lowering is a large factor in a Boltzmann weight. At $F=0.01$~eV/\AA, $\exp(\Delta_{\rm S}/kT)=1540$, whereas $\exp(\Delta_{\rm PF}/kT)=2.37\times10^6$, the square of the former.

For the carrier densities take $N_c=10^{-5}$, $N_d=10^{-6}$ and, in the compensated case, $N_a=10^{-7}$~\AA$^{-3}$. The trap depth falls from $1$ to $0.621$~eV, and $K=3.76\times10^{-16}$~\AA$^{-3}$. Equations~\eqref{eq:comp} and \eqref{eq:uncomp} give
\begin{align}
n&\simeq 9K=3.39\times10^{-15}\ \text{\AA}^{-3} &&\text{(compensated)},\nonumber\\
n&\simeq\sqrt{3.76\times10^{-16}\times10^{-6}}\ \text{\AA}^{-3}=1.94\times10^{-11}\ \text{\AA}^{-3} &&\text{(no acceptors)}.
\label{eq:dens}
\end{align}
Both satisfy the inequalities under which they were derived. The compensated density is lower because the acceptors keep about $10^{-7}$~\AA$^{-3}$ of the traps empty and ready to capture; without acceptors the density of empty traps equals $n$ itself.

The numerical output below was obtained by a search for the barrier tops and by solving the neutrality condition for the Fermi level, without the approximations \eqref{eq:comp} and \eqref{eq:uncomp}. The slopes of $\ln n$ against $\sqrt F$, multiplied by $kT$, are $3.795$~(eV\,\AA)$^{1/2}$ with acceptors and $1.897$~(eV\,\AA)$^{1/2}$ without. The first is $\beta_{\rm PF}$; the second coincides with $\beta_{\rm S}$, although every carrier in this calculation comes from a trap.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Coulomb constant C                  14.3996 eV angstrom
relative permittivity               4.0
force on the electron               0.0100 eV/angstrom
temperature                         300 K
thermal energy kT                   0.02585 eV
Metal surface
  distance of barrier top           9.487 angstrom
  attraction to induced charge      -0.18973 eV
  cost of assembling that charge    0.09487 eV
  image energy at the top           -0.09487 eV
  applied-force energy at the top   -0.09487 eV
  lowering                          0.18973 eV
Coulombic trap
  distance of barrier top           18.973 angstrom
  Coulomb energy at the top         -0.18973 eV
  applied-force energy at the top   -0.18973 eV
  lowering                          0.37947 eV
Coefficients of sqrt(force)
  Schottky                          1.8973 (eV angstrom)^0.5
  Poole-Frenkel                     3.7947 (eV angstrom)^0.5
  Schottky, atomic units            0.5000
  Poole-Frenkel, atomic units       1.0000
  ratio                             2.000000
  ratio, trap permittivity 9.0      1.3333
Boltzmann enhancement exp(lowering/kT)
  metal surface                     1540
  trap                              2.37e+06
Force (eV/angstrom), Schottky and Poole-Frenkel lowering (eV)
  0.0025  0.0949  0.1897
  0.0100  0.1897  0.3795
  0.0400  0.3795  0.7589
Free carriers from traps
  trap depth without force          1.00 eV
  trap depth with force             0.62053 eV
  effective density of states       1.0e-05 angstrom^-3
  trap density                      1.0e-06 angstrom^-3
  acceptor density, compensated     1.0e-07 angstrom^-3
  mass-action constant K            3.763e-16 angstrom^-3
  carrier density, compensated      3.387e-15 angstrom^-3
  carrier density, no acceptors     1.940e-11 angstrom^-3
kT times slope of ln(density) against sqrt(force)
  compensated                       3.7947 (eV angstrom)^0.5
  no acceptors                      1.8973 (eV angstrom)^0.5
\end{verbatim}
